**Pinning factor of a Schottky barrier with metal-induced gap states**

The program tests \(S=1/(1+e^2D\delta/\varepsilon_i)\), where \(D\) is the density of gap states per area and energy, \(\delta\) the width of the dipole gap and \(\varepsilon_i\) its permittivity. It solves Poisson's equation through the gap and the semiconductor, with Fermi-integrated gap-state charge and mobile electrons, and asserts that barriers and slopes agree with the derived formulas. Further assertions cover reverse bias, fixed interface charge, an energy-dependent \(D\), image lowering, the tunnelling energy and the thermionic current ratio. For rough Pt/Nb-doped SrTiO₃ parameters the output gives \(S=0.269\) and a barrier of 0.886 eV. Doubly ionized vacancies at \(2\times10^{13}\) cm⁻² lower it by 0.140 eV, which raises the thermionic current about 230 times. A separate finite-difference solution asserts the result \(1/I_0(2\sqrt a)\) for an exponential tail of states, with \(a=e^2D\delta/\varepsilon_i\) and \(I_0\) the modified Bessel function. The tail gives a pinning factor of 0.161, so the sheet model underestimates pinning at the same density and mean depth.

## Numerical check

```python
"""
Schottky-barrier pinning by metal-induced gap states (MIGS).
Result under test: a uniform MIGS density D, separated from the metal by a
gap of width delta and permittivity eps_i, gives the pinning factor
    S = 1 / (1 + e^2 D delta / eps_i),
and, with depletion capacitance C_d = eps_s/W, the work-function slope
    C_i/(C_i+C_q+C_d),  C_i = eps_i/delta,  C_q = e^2 D.
Energies are in eV (potentials in V), all other quantities in SI.
phi  : barrier E_c - E_F at the MIGS sheet, without image lowering
PHI0 : depth of the charge-neutrality level below E_c
xi   : E_c - E_F in the neutral bulk;  N : donor density
sigma_f : fixed sheet charge at the MIGS plane;  Vr : reverse bias
"""
import numpy as np
from scipy.constants import e as q, epsilon_0, k, hbar, h as planck, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import expit, i0

# Rough values typical of a Pt / Nb-doped SrTiO3 contact
WORK, WORK_LOW, CHI, PHI0, GAP = 5.6, 4.3, 4.0, 0.7, 3.2
DELTA, EPS_I, D0, N0, T0 = 0.3e-9, 4 * epsilon_0, 2e18, 1e24, 300.0
EPS_R300, CURIE_T, EPS_OPT = 300.0, 35.0, 5.2
M_LIGHT, M_HEAVY, VALLEYS = 1.0, 7.0, 3
BETA = 8e9                  # field = P/eps_s + BETA*P^3, in V m^5/C^3
N_VAC, T_HOT, V_READ = 2e17, 358.15, 0.5
C_I = EPS_I / DELTA
M_GEO = (M_LIGHT**2 * M_HEAVY)**(1 / 3) * m_e


def thermal(T):
    return k * T / q


def eps_s(T):
    return EPS_R300 * epsilon_0 * (300 - CURIE_T) / (T - CURIE_T)


def band_density(T):
    return 2 * VALLEYS * (2 * np.pi * M_GEO * k * T / planck**2)**1.5


def bulk_xi(N, T):
    return thermal(T) * np.log(band_density(T) / N)


def pinning(D):
    return 1 / (1 + q * D * DELTA / EPS_I)


def closed_barrier(work, D=D0, N=N0, sigma_f=0.0, Vr=0.0, T=T0):
    """Derived closed form: returns barrier and depletion charge."""
    S = pinning(D)
    target = S * (work - CHI) + (1 - S) * PHI0 - S * sigma_f / C_I
    root_coeff = np.sqrt(2 * q * eps_s(T) * N)
    b = S * root_coeff / C_I
    offset = bulk_xi(N, T) + thermal(T) - Vr
    s = -b / 2 + np.sqrt(b * b / 4 + target - offset)
    return offset + s * s, root_coeff * s


def depletion_cap(phi, N, Vr=0.0, T=T0):
    drop = phi - bulk_xi(N, T) - thermal(T) + Vr
    return np.sqrt(q * eps_s(T) * N / (2 * drop))


# Energies relative to the neutrality level, midpoints of 1 meV cells
N_CELLS = int(round(GAP / 1e-3))
E_REL = -(GAP - PHI0) + (np.arange(N_CELLS) + 0.5) * 1e-3


def migs_charge(phi, dos, T):
    """Sheet charge and its slope from explicit Fermi occupation."""
    f = expit(-(E_REL + phi - PHI0) / thermal(T))
    charge = -q * np.sum(dos * (f - (E_REL < 0))) * 1e-3
    slope = q * np.sum(dos * f * (1 - f)) * 1e-3 / thermal(T)
    return charge, slope


def poisson_barrier(work, D=D0, N=N0, sigma_f=0.0, Vr=0.0, T=T0, dos=None):
    """Finite-volume Newton solution of metal/gap/sheet/semiconductor."""
    if dos is None:
        dos = np.full(E_REL.size, D)
    kT, es, ub = thermal(T), eps_s(T), bulk_xi(N, T) - Vr
    length = 3 * np.sqrt(2 * es * (1.5 + Vr) / (q * N))
    n_gap, n_semi = 4, 2000
    width = np.r_[np.full(n_gap, DELTA / n_gap),
                  np.full(n_semi, length / n_semi)]
    c = np.r_[np.full(n_gap, EPS_I), np.full(n_semi, es)] / width
    semi = width.copy()
    semi[:n_gap] = 0
    volume = 0.5 * (np.r_[0, semi] + np.r_[semi, 0])
    z = np.r_[0, np.cumsum(width)] - DELTA
    w_guess = np.sqrt(2 * es * (PHI0 - ub) / (q * N))
    u = ub + (PHI0 - ub) * np.clip(1 - z / w_guess, 0, None)**2
    u[:n_gap + 1] = np.linspace(work - CHI, PHI0, n_gap + 1)
    u[-1] = ub
    for _ in range(300):
        electrons = np.exp(-(u - ub) / kT)
        rho = q * N * (1 - electrons) * volume
        drho = q * N * electrons / kT * volume
        sheet, dsheet = migs_charge(u[n_gap], dos, T)
        rho[n_gap] += sheet + sigma_f
        drho[n_gap] += dsheet
        residual = (c[1:] * (u[2:] - u[1:-1])
                    - c[:-1] * (u[1:-1] - u[:-2]) - rho[1:-1])
        band = np.zeros((3, u.size - 2))
        band[0, 1:] = c[1:-1]
        band[2, :-1] = c[1:-1]
        band[1] = -(c[1:] + c[:-1]) - drho[1:-1]
        step = solve_banded((1, 1), band, -residual)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            return u[n_gap]
    raise RuntimeError("Poisson iteration did not converge")


def numeric_slope(**kw):
    d = 0.02
    return (poisson_barrier(WORK + d, **kw)
            - poisson_barrier(WORK - d, **kw)) / (2 * d)


def tail_response(a, boundary, source):
    """Far value of y'' = a exp(-x) y + source*delta(x-1), y(0)=boundary."""
    n, h = 6000, 0.005
    x = h * np.arange(1, n + 1)
    band = np.zeros((3, n))
    band[0, 1:] = band[2, :-1] = 1 / h
    band[1] = -2 / h - a * np.exp(-x) * h
    band[1, -1] = -1 / h - a * np.exp(-x[-1]) * h / 2
    rhs = np.zeros(n)
    rhs[0] -= boundary / h
    rhs[int(round(1 / h)) - 1] += source
    return solve_banded((1, 1), band, rhs)[-1]


# Fermi-integrated MIGS charge against the linear law, at two temperatures
for T in (T0, T_HOT):
    for phi in (0.6, 0.9, 1.2):
        assert abs(migs_charge(phi, np.full(E_REL.size, D0), T)[0]
                   - q * D0 * (phi - PHI0)) < 1e-6

# Pinning factor at weak doping, where depletion charge hardly responds
weak_slopes = []
for D in (0.1 * D0, D0, 10 * D0):
    weak_slopes.append(numeric_slope(D=D, N=1e21))
    assert abs(weak_slopes[-1] - pinning(D)) < 5e-3

# Barriers, capacitive divider and bias response at the example doping
S = pinning(D0)
C_Q = q * D0
phi_off, sig_off = closed_barrier(WORK)
phi_low, sig_low = closed_barrier(WORK_LOW)
sigma_vac = 2 * q * N_VAC
phi_on, sig_on = closed_barrier(WORK, sigma_f=sigma_vac)
num_off = poisson_barrier(WORK)
num_on = poisson_barrier(WORK, sigma_f=sigma_vac)
assert abs(num_off - phi_off) < 1e-4
assert abs(num_on - phi_on) < 1e-4
assert abs(poisson_barrier(WORK_LOW) - phi_low) < 1e-4
C_D = depletion_cap(phi_off, N0)
W_off = sig_off / (q * N0)
assert abs(C_D * W_off / eps_s(T0) - 1) < 1e-9
slope_full = C_I / (C_I + C_Q + C_D)
slope_num = numeric_slope()
assert abs(slope_num - slope_full) < 1e-3
bias_num = (poisson_barrier(WORK, Vr=0.02) - poisson_barrier(WORK)) / 0.02
cd_mid = depletion_cap(phi_off, N0, Vr=0.01)
assert abs(bias_num + cd_mid / (C_I + C_Q + cd_mid)) < 1e-3
small = 0.01 * sigma_vac
shift_small = (poisson_barrier(WORK, sigma_f=small)
               - poisson_barrier(WORK, sigma_f=-small)) / 2
assert abs(shift_small / (-slope_full * small / C_I) - 1) < 5e-3
phi_read = closed_barrier(WORK, Vr=V_READ)[0]
assert abs(poisson_barrier(WORK, Vr=V_READ) - phi_read) < 1e-4

# Energy-dependent MIGS density: the slope uses its thermal mean at E_F
dos_bent = D0 * (1 + (E_REL / 0.5)**2)
phi_bent = poisson_barrier(WORK, N=1e21, dos=dos_bent)
mean_dos = D0 * (1 + ((PHI0 - phi_bent)**2
                      + (np.pi * thermal(T0))**2 / 3) / 0.25)
predicted = C_I / (C_I + q * mean_dos + depletion_cap(phi_bent, 1e21))
assert abs(numeric_slope(N=1e21, dos=dos_bent) - predicted) < 1e-3
assert abs(predicted - S) > 5e-3

# MIGS spread as an exponential tail of mean depth DELTA
a = q * D0 * DELTA / EPS_I
for value in (0.1, 1.0, a, 10.0):
    assert abs(tail_response(value, 1, 0) * i0(2 * np.sqrt(value)) - 1) < 1e-3
assert abs(1 / tail_response(0.1, 1, 0) - 1.1 - 0.1**2 / 4) < 2e-4
S_tail = tail_response(a, 1, 0)
assert S_tail < S
shift_tail = tail_response(a, 0, sigma_vac / C_I)
shift_sheet = -S * sigma_vac / C_I

# Thermionic ratio against the integrated electron supply
kT = thermal(T0)


def supply(phi):
    return quad(lambda E: np.log1p(np.exp(-E / kT)), phi, phi + 1,
                epsabs=0, epsrel=1e-9, limit=200)[0]


ratio = np.exp((phi_off - phi_on) / kT)
assert abs(supply(phi_on) / supply(phi_off) / ratio - 1) < 1e-5


# Image lowering from the top of the potential, and from its formula
def image_lowering(field):
    return np.sqrt(q * field / (4 * np.pi * EPS_OPT * epsilon_0))


field_off, field_on = sig_off / eps_s(T0), sig_on / eps_s(T0)
x = np.geomspace(1e-10, 1e-7, 200001)
top = np.max(-q / (16 * np.pi * EPS_OPT * epsilon_0 * x) - field_off * x)
assert abs(-top / image_lowering(field_off) - 1) < 1e-5
ratio_image = ratio * np.exp((image_lowering(field_on)
                              - image_lowering(field_off)) / kT)

# Tunnelling energy from the WKB exponent of a parabolic barrier
E00 = hbar / 2 * np.sqrt(N0 / (M_LIGHT * m_e * eps_s(T0)))
w1 = np.sqrt(2 * eps_s(T0) / (q * N0))
wkb = w1 * quad(lambda t: 2 * np.sqrt(2 * M_LIGHT * m_e * q
                                    * (1 - t)**2) / hbar, 0, 1)[0]
assert abs(wkb * E00 - 1) < 1e-6

# Degeneracy: Fermi-Dirac electron density at the Boltzmann Fermi level
xi = bulk_xi(N0, T0)
k_th = np.sqrt(2 * M_GEO * k * T0) / hbar
n_fd = VALLEYS * k_th**3 / np.pi**2 * quad(
    lambda t: t * t * expit(-(t * t + xi / kT)), 0, 10)[0]
assert abs(n_fd / N0 - 1) < 0.01

saturation = BETA * eps_s(T0) * sig_off**2
hot_off = closed_barrier(WORK, T=T_HOT)[0]
hot_on = closed_barrier(WORK, sigma_f=sigma_vac, T=T_HOT)[0]
assert abs(poisson_barrier(WORK, T=T_HOT) - hot_off) < 1e-4
ratio_hot = np.exp((hot_off - hot_on) / thermal(T_HOT))


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Work function, high / Pt-like", WORK, "eV", ".1f")
show("Work function, low", WORK_LOW, "eV", ".1f")
show("Electron affinity", CHI, "eV", ".1f")
show("Neutrality level below E_c", PHI0, "eV", ".1f")
show("Band gap", GAP, "eV", ".1f")
show("MIGS density", D0 * 1e-4, "1/(eV cm2)", ".2e")
show("Dipole gap", DELTA * 1e9, "nm", ".2f")
show("Gap relative permittivity", EPS_I / epsilon_0, "", ".1f")
show("SrTiO3 relative permittivity", EPS_R300, "", ".0f")
show("Donor density", N0 * 1e-6, "1/cm3", ".1e")
show("kT at 300 K", kT, "eV", ".5f")
show("Bulk E_c - E_F", xi, "eV")
show("a = e^2 D delta/eps_i", a)
show("Pinning factor S", S)
print("Poisson slopes, 1e15 1/cm3, D x0.1,1,10:",
      " ".join(f"{v:.4f}" for v in weak_slopes))
print("Formula S for the same D:",
      " ".join(f"{pinning(D):.4f}" for D in (0.1 * D0, D0, 10 * D0)))
show("C_i", C_I * 100, "uF/cm2", ".2f")
show("C_q", C_Q * 100, "uF/cm2", ".2f")
show("C_d", C_D * 100, "uF/cm2", ".3f")
show("Slope with depletion, formula", slope_full)
show("Slope with depletion, Poisson", slope_num)
show("Unpinned barrier, high", WORK - CHI, "eV", ".2f")
show("Barrier without depletion charge", PHI0 + S * (WORK - CHI - PHI0), "eV")
show("Barrier high, closed form", phi_off, "eV")
show("Barrier high, Poisson", num_off, "eV")
show("Barrier low, closed form", phi_low, "eV")
show("MIGS charge, high", q * D0 * (phi_off - PHI0) * 100, "uC/cm2", ".3f")
show("Depletion charge, high", sig_off * 100, "uC/cm2", ".3f")
show("Depletion width, high", W_off * 1e9, "nm", ".1f")
show("Dipole-gap field, no vacancies", (WORK - CHI - phi_off) / DELTA / 1e8, "MV/cm", ".1f")
show("Vacancy density", N_VAC * 1e-4, "1/cm2", ".1e")
show("Vacancy charge", sigma_vac * 100, "uC/cm2", ".3f")
show("Bare dipole shift, S=1", -sigma_vac / C_I, "eV")
show("Barrier with vacancies, closed", phi_on, "eV")
show("Barrier with vacancies, Poisson", num_on, "eV")
show("Barrier change", phi_on - phi_off, "eV")
show("Thermionic current ratio", ratio, "", ".1f")
show("Tail-model pinning factor", S_tail)
show("Tail barrier, no depletion", PHI0 + S_tail * (WORK - CHI - PHI0), "eV")
show("Vacancy shift, sheet, no depletion", shift_sheet, "eV")
show("Vacancy shift, tail, no depletion", shift_tail, "eV")
show("Semiconductor field, no vacancies", field_off / 1e8, "MV/cm")
show("Image lowering, no vacancies", image_lowering(field_off), "eV")
show("Image lowering, vacancies", image_lowering(field_on), "eV")
show("Current ratio with image lowering", ratio_image, "", ".1f")
show("Tunnelling energy E00, light mass", E00 * 1e3, "meV", ".3f")
show("Light, heavy mass: light", M_LIGHT, "m_e", ".1f")
show("Light, heavy mass: heavy", M_HEAVY, "m_e", ".1f")
show("Degeneracy error in density", (n_fd / N0 - 1) * 100, "%", ".3f")
show("Dielectric saturation, field change", saturation * 100, "%", ".2f")
show("Reverse bias", V_READ, "V", ".1f")
show("Barrier change by reverse bias", phi_read - phi_off, "eV")
show("Hot temperature", T_HOT, "K", ".2f")
show("Barrier hot, no vacancies", hot_off, "eV")
show("Barrier hot, vacancies", hot_on, "eV")
show("Current ratio hot", ratio_hot, "", ".1f")
show("Mean vacancy spacing", 1e9 / np.sqrt(N_VAC), "nm", ".2f")
print("PASS")
```

Running it gives:

```
Work function, high / Pt-like: 5.6 eV
Work function, low: 4.3 eV
Electron affinity: 4.0 eV
Neutrality level below E_c: 0.7 eV
Band gap: 3.2 eV
MIGS density: 2.00e+14 1/(eV cm2)
Dipole gap: 0.30 nm
Gap relative permittivity: 4.0
SrTiO3 relative permittivity: 300
Donor density: 1.0e+18 1/cm3
kT at 300 K: 0.02585 eV
Bulk E_c - E_F: 0.1369 eV
a = e^2 D delta/eps_i: 2.7143
Pinning factor S: 0.2692
Poisson slopes, 1e15 1/cm3, D x0.1,1,10: 0.7842 0.2689 0.0355
Formula S for the same D: 0.7865 0.2692 0.0355
C_i: 11.81 uF/cm2
C_q: 32.04 uF/cm2
C_d: 1.716 uF/cm2
Slope with depletion, formula: 0.2591
Slope with depletion, Poisson: 0.2591
Unpinned barrier, high: 1.60 eV
Barrier without depletion charge: 0.9423 eV
Barrier high, closed form: 0.8857 eV
Barrier high, Poisson: 0.8857 eV
Barrier low, closed form: 0.5509 eV
MIGS charge, high: 5.952 uC/cm2
Depletion charge, high: 2.481 uC/cm2
Depletion width, high: 154.8 nm
Dipole-gap field, no vacancies: 23.8 MV/cm
Vacancy density: 2.0e+13 1/cm2
Vacancy charge: 6.409 uC/cm2
Bare dipole shift, S=1: -0.5429 eV
Barrier with vacancies, closed: 0.7454 eV
Barrier with vacancies, Poisson: 0.7454 eV
Barrier change: -0.1404 eV
Thermionic current ratio: 228.1
Tail-model pinning factor: 0.1609
Tail barrier, no depletion: 0.8448 eV
Vacancy shift, sheet, no depletion: -0.1462 eV
Vacancy shift, tail, no depletion: -0.1140 eV
Semiconductor field, no vacancies: 0.0934 MV/cm
Image lowering, no vacancies: 0.0509 eV
Image lowering, vacancies: 0.0482 eV
Current ratio with image lowering: 205.7
Tunnelling energy E00, light mass: 1.072 meV
Light, heavy mass: light: 1.0 m_e
Light, heavy mass: heavy: 7.0 m_e
Degeneracy error in density: -0.177 %
Dielectric saturation, field change: 1.31 %
Reverse bias: 0.5 V
Barrier change by reverse bias: -0.0165 eV
Hot temperature: 358.15 K
Barrier hot, no vacancies: 0.8923 eV
Barrier hot, vacancies: 0.7515 eV
Current ratio hot: 95.7
Mean vacancy spacing: 2.24 nm
PASS
```
